# Unequal masses and the energy of strongest decay in a gap: a program that tests the result

```python
"""
Result under test: if 1/kappa^2 = 1/kappa_v^2 + 1/kappa_c^2 in an insulator gap,
the decay constant kappa peaks at
    x_peak = gap*sqrt(mc)/(sqrt(mc)+sqrt(mv)),
which lies on the side of midgap nearer the edge with the heavier mass.
x      : energy above the valence edge (eV);  gap : band gap (eV)
mc, mv : conduction and valence edge masses (free-electron masses)
kappa  : amplitude decay constant (1/nm);  HB : hbar^2/(2 m0) (eV nm^2)
The two-band Hamiltonian has diagonal gap+alpha*k^2, -beta*k^2, coupling p*k.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import minimize_scalar

HB = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18


def decay(x, gap, mc, mv):
    """Interpolated decay constant, from its definition."""
    kc2 = mc * (gap - x) / HB
    kv2 = mv * x / HB
    return 1 / np.sqrt(1 / kc2 + 1 / kv2)


def peak_formula(gap, mc, mv):
    x = gap * np.sqrt(mc) / (np.sqrt(mc) + np.sqrt(mv))
    k = np.sqrt(gap * mc * mv / HB) / (np.sqrt(mc) + np.sqrt(mv))
    return x, k


def peak_search(gap, mc, mv):
    r = minimize_scalar(lambda x: -decay(x, gap, mc, mv),
                        bounds=(1e-6 * gap, (1 - 1e-6) * gap),
                        method="bounded", options={"xatol": 1e-10})
    return r.x, -r.fun


def two_band_parameters(gap, mc, mv, s):
    """s = squared coupling relative to its largest value with alpha, beta >= 0."""
    p2 = s * HB * gap / max(mc, mv)
    return HB / mc - p2 / gap, HB / mv - p2 / gap, np.sqrt(p2)


def energies(k, gap, alpha, beta, p):
    h = np.array([[gap + alpha * k**2, p * k], [p * k, -beta * k**2]],
                 dtype=complex)
    return np.linalg.eigvals(h)


def branch_point(gap, alpha, beta, p):
    """Smallest kappa at which the two energies at k = i*kappa turn complex."""
    low, high = 0.0, np.sqrt(gap / (alpha + beta))
    for _ in range(80):
        mid = (low + high) / 2
        if np.max(np.abs(energies(1j * mid, gap, alpha, beta, p).imag)) > 1e-7:
            high = mid
        else:
            low = mid
    return np.mean(energies(1j * low, gap, alpha, beta, p).real), low


# Peak position, height, direction, uniqueness and tunnelling mass
for gap, mc, mv in [(6, 0.2, 0.8), (6, 0.8, 0.2), (4, 0.5, 0.5), (9, 0.15, 3.0)]:
    xf, kf = peak_formula(gap, mc, mv)
    xs, ks = peak_search(gap, mc, mv)
    assert abs(xs - xf) < 1e-5 * gap      # a flat maximum limits the search
    assert abs(ks - kf) < 1e-9 * kf
    if mc == mv:
        assert abs(xs - gap / 2) < 1e-5 * gap
    else:
        assert (xs - gap / 2) * (mc - mv) > 0
    step = 1e-4 * gap
    slope = (decay(gap / 2 + step, gap, mc, mv)**-2
             - decay(gap / 2 - step, gap, mc, mv)**-2) / (2 * step)
    slope_formula = 4 * HB / gap**2 * (1 / mc - 1 / mv)
    assert abs(slope - slope_formula) < 1e-5 * HB
    grid = np.linspace(0.01, 0.99, 197) * gap
    a, b = mv**-0.5, mc**-0.5
    excess = decay(grid, gap, mc, mv)**-2 / HB - (a + b)**2 / gap
    square = (a * (gap - grid) - b * grid)**2 / (gap * grid * (gap - grid))
    assert np.allclose(excess, square, rtol=1e-9, atol=1e-11)
    mt = HB * decay(grid, gap, mc, mv)**2 / (gap - grid)
    assert np.allclose(mt, mc * mv * grid / (mv * grid + mc * (gap - grid)))
    mt_peak = HB * ks**2 / (gap - xs)
    assert abs(mt_peak - mc * np.sqrt(mv) / (np.sqrt(mc) + np.sqrt(mv))) < 1e-4
    for frac in (1e-5, 1 - 1e-5):         # each edge recovers its own mass
        x = frac * gap
        single = mv * x / HB if frac < 0.5 else mc * (gap - x) / HB
        assert abs(decay(x, gap, mc, mv)**2 / single - 1) < 1e-3

# Two-band Hamiltonian: origin of the interpolation and robustness of the shift
for gap, mc, mv in [(6, 0.2, 0.8), (6, 0.8, 0.2), (9, 0.15, 3.0)]:
    par = two_band_parameters(gap, mc, mv, 1.0)
    for x in np.linspace(0.03, 0.97, 48) * gap:
        e = energies(1j * decay(x, gap, mc, mv), gap, *par)
        assert np.min(np.abs(e - x)) < 1e-6
    xb, kb = branch_point(gap, *par)
    xs, ks = peak_search(gap, mc, mv)
    assert abs(xb - xs) < 1e-4 and abs(kb - ks) < 1e-6
    last_k, last_shift = 0.0, 0.0
    for s in (1.0, 0.7, 0.4, 0.1, 0.01):
        par = two_band_parameters(gap, mc, mv, s)
        k = 0.01
        ev, ec = np.sort(energies(k, gap, *par).real)
        mc_seen, mv_seen = HB * k**2 / (ec - gap), -HB * k**2 / ev
        assert abs(mc_seen / mc - 1) < 1e-3 and abs(mv_seen / mv - 1) < 1e-3
        xb, kb = branch_point(gap, *par)
        shift = xb - gap / 2
        predicted = HB / 2 * (1 / mv_seen - 1 / mc_seen) * kb**2
        assert abs(shift - predicted) < 2e-3 * abs(shift)
        assert shift * (mc - mv) > 0
        assert kb > last_k and abs(shift) > last_shift
        last_k, last_shift = kb, abs(shift)
    xb, kb = branch_point(gap, *two_band_parameters(gap, mc, mv, 1e-8))
    assert abs(xb - gap * mc / (mc + mv)) < 1e-3 * gap

# Worked example: round parameters for a thin high-k layer
gap, mc, mv, t = 6.0, 0.2, 0.8, 2.0
volts, eps_opt, temp, barrier = 0.5, 4.0, 300.0, 1.5
xp, kp = peak_formula(gap, mc, mv)
km = decay(gap / 2, gap, mc, mv)
xe = gap - barrier
ke = decay(xe, gap, mc, mv)
ke_parabola = np.sqrt(mc * barrier / HB)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("gap", gap, "eV", 1)
show("conduction mass", mc, "m0", 2)
show("valence mass", mv, "m0", 2)
show("film thickness", t, "nm", 1)
show("hbar^2/(2 m0)", HB, "eV nm^2", 6)
show("peak energy above valence edge", xp, "eV")
show("peak shift from midgap", xp - gap / 2, "eV")
show("one-edge kappa_v at peak", np.sqrt(mv * xp / HB), "1/nm")
show("one-edge kappa_c at peak", np.sqrt(mc * (gap - xp) / HB), "1/nm")
show("kappa at peak", kp, "1/nm")
show("kappa at midgap", km, "1/nm")
show("tunnelling mass at peak", HB * kp**2 / (gap - xp), "m0")
show("tunnelling mass at midgap", HB * km**2 / (gap / 2), "m0")
show("exponent 2*kappa*t at peak", 2 * kp * t, "", 3)
show("exponent 2*kappa*t at midgap", 2 * km * t, "", 3)
show("exp(difference of these exponents)", np.exp(2 * t * (kp - km)), "", 3)
show("electrode level below conduction edge", barrier, "eV", 1)
show("kappa at electrode level", ke, "1/nm")
show("conduction parabola alone at that level", ke_parabola, "1/nm")
show("tunnelling mass at electrode level", HB * ke**2 / barrier, "m0")
show("exponent 2*kappa*t at electrode level", 2 * ke * t, "", 3)

# Neglected: other two-band couplings with the same edge masses
xh, kh = branch_point(gap, *two_band_parameters(gap, mc, mv, 0.5))
show("half squared coupling: peak energy", xh, "eV", 3)
show("half squared coupling: kappa at peak", kh, "1/nm", 3)
xw = gap * mc / (mc + mv)
show("zero-coupling limit: peak energy", xw, "eV", 3)
show("zero-coupling limit: kappa at peak", np.sqrt(mv * xw / HB), "1/nm", 3)

# Neglected: uncertainty or anisotropy of the valence mass
show("valence mass halved: peak energy", peak_search(gap, mc, mv / 2)[0], "eV", 3)
show("valence mass doubled: peak energy", peak_search(gap, mc, 2 * mv)[0], "eV", 3)


# Neglected: band tilt; energy is referred to the valence edge at mid-film
def tilted_exponent(x_mid):
    f = lambda z: decay(x_mid + volts * (z / t - 0.5), gap, mc, mv)
    return 2 * quad(f, 0, t, epsabs=1e-11)[0]


tilt = minimize_scalar(lambda x: -tilted_exponent(x), bounds=(0.5, gap - 0.5),
                       method="bounded", options={"xatol": 1e-8})
show("voltage across film", volts, "V", 1)
show("field in film", volts / t * 10, "MV/cm", 2)
show("tilted film: peak energy at mid-film", tilt.x, "eV")
show("tilted film: largest exponent", -tilt.fun, "", 3)

# Neglected: image force at the centre between two ideal metal electrodes
coulomb = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9
image = coulomb / (eps_opt * t) * np.log(2)
n = np.arange(1, 200001)
image_sum = -coulomb / (eps_opt * t) * np.sum((-1.0)**n / n)
assert abs(image / image_sum - 1) < 1e-4
narrow_gap = gap - 2 * image
show("optical permittivity (relative)", eps_opt, "", 1)
show("image shift of each edge at mid-film", image, "eV", 3)
show("exponent at peak with narrowed gap",
     2 * t * peak_search(narrow_gap, mc, mv)[1], "", 3)

# Neglected: transverse momentum q, with kappa_z^2 = kappa^2 + q^2
extra = lambda q: 2 * t * (np.sqrt(kp**2 + q**2) - kp)
norm = quad(lambda q: q * np.exp(-extra(q)), 0, 30, limit=200)[0]
mean_extra = quad(lambda q: q * extra(q) * np.exp(-extra(q)), 0, 30,
                  limit=200)[0] / norm
assert abs(mean_extra - (kp + 1 / t) / (kp + 1 / (2 * t))) < 1e-6
show("mean exponent added by transverse momentum", mean_extra, "", 3)

# Neglected: thermal emission over the conduction barrier
thermal = barrier / (sc.k * temp / sc.e)
show("temperature", temp, "K", 0)
show("thermal exponent barrier/(kB T)", thermal, "", 1)
assert thermal > 2 * ke * t

print("no test failed")
```

Output:

```
gap: 6.0 eV
conduction mass: 0.20 m0
valence mass: 0.80 m0
film thickness: 2.0 nm
hbar^2/(2 m0): 0.038100 eV nm^2
peak energy above valence edge: 2.0000 eV
peak shift from midgap: -1.0000 eV
one-edge kappa_v at peak: 6.4804 1/nm
one-edge kappa_c at peak: 4.5823 1/nm
kappa at peak: 3.7414 1/nm
kappa at midgap: 3.5494 1/nm
tunnelling mass at peak: 0.1333 m0
tunnelling mass at midgap: 0.1600 m0
exponent 2*kappa*t at peak: 14.966
exponent 2*kappa*t at midgap: 14.198
exp(difference of these exponents): 2.155
electrode level below conduction edge: 1.5 eV
kappa at electrode level: 2.6960 1/nm
conduction parabola alone at that level: 2.8061 1/nm
tunnelling mass at electrode level: 0.1846 m0
exponent 2*kappa*t at electrode level: 10.784
half squared coupling: peak energy: 1.875 eV
half squared coupling: kappa at peak: 3.968 1/nm
zero-coupling limit: peak energy: 1.200 eV
zero-coupling limit: kappa at peak: 5.020 1/nm
valence mass halved: peak energy: 2.485 eV
valence mass doubled: peak energy: 1.567 eV
voltage across film: 0.5 V
field in film: 2.50 MV/cm
tilted film: peak energy at mid-film: 2.0078 eV
tilted film: largest exponent: 14.946
optical permittivity (relative): 4.0
image shift of each edge at mid-film: 0.125 eV
exponent at peak with narrowed gap: 14.651
mean exponent added by transverse momentum: 1.063
temperature: 300 K
thermal exponent barrier/(kB T): 58.0
no test failed
```
